**Bulk traps in a hollow channel: dielectric voltage and its limits**

The program tests $V_t=(qN/2)(R_o^2-R_i^2)S$, where $N$ is the density of filled traps, $R_i$ and $R_o$ are the channel radii, and $S$ is the sum of $\ln(r_k/r_{k-1})/\varepsilon_k$ over the dielectric layers. It asserts agreement within 0.1% with a finite-volume solution of Poisson's equation for four inner and three outer radii. It also asserts the film drop, the oxide field, the field-free core, the planar limit, and the independence of $V_t$ from the radial distribution in one test case. The example gives 0.914 V for a 30 nm outer and 20 nm inner radius. A nonlinear solution with Fermi filling shows that deep traps stay full in the hollow films but reach only 84.5% in a solid pillar. A string with finite gates and gaps gives a mid-gate voltage about 6% above the long-gate formula. With threshold defined by a fixed electron density at $R_o$, the self-consistent threshold shift is 3.7% below $V_t$, because the traps reduce the mobile charge. The sign depends on this definition: at fixed mobile charge per length, which is closer to a constant-current threshold, the shift exceeds $V_t$.

## Program and output

```python
"""
Result under test: filled bulk traps (density N, charge -q each) in a hollow
cylindrical channel Ri < r < Ro contribute to the gate-dielectric voltage
    V_t = psi(Rg) - psi(Ro) = (q N / 2) (Ro^2 - Ri^2) S,
    S = sum over dielectric layers of ln(r_outer / r_inner) / permittivity.
Rg is the gate radius, psi the electrostatic potential. The core is neutral.
Program units: nm, V, densities in nm^-3 (1 nm^-3 = 1e21 cm^-3), relative
permittivities; QE = q / eps0 in V nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

QE = const.e / const.epsilon_0 * 1e9
EPS_OX, EPS_NIT, EPS_SI = 3.9, 7.5, 11.7
LAYERS = [(5.0, EPS_OX), (6.0, EPS_NIT), (7.0, EPS_OX)]
STACK = sum(t for t, _ in LAYERS)
RO, RI, N = 30.0, 20.0, 2e-3
GATE, GAP = 30.0, 20.0
N_SURF = 1e-4            # electron density at r = Ro that defines threshold
DEEP, SHALLOW = 0.55, 0.15   # trap depth below conduction edge, eV
DOS_MASS = 1.08          # silicon density-of-states mass, rough


def stack_sum(ro):
    total, r = 0.0, ro
    for t, eps in LAYERS:
        total += np.log((r + t) / r) / eps
        r += t
    return total


def v_trap(ro, ri, n=N):
    return 0.5 * QE * n * (ro**2 - ri**2) * stack_sum(ro)


def film_drop(ro, ri, n=N):
    a = max(ri, 1e-3)
    return QE * n / (4 * EPS_SI) * (ro**2 - a**2 - 2 * a**2 * np.log(ro / a))


def poisson_cell(ro, ri, gate=4.0, gap=0.0, h=0.5, shell=None, n=N):
    """Finite-volume potential, gates grounded, mirror planes at the middle
    of the gate and of the gap. Returns dielectric voltage and film drop at
    mid-gate, and the mid-gate potential on the radial cell centres."""
    rg = ro + STACK
    nr = int(round((rg + (40.0 if gap > 0 else h)) / h))
    nz = int(round((gate + gap) / 2 / h))
    r = (np.arange(nr) + 0.5) * h
    z = (np.arange(nz) + 0.5) * h
    eps_r = np.full(nr, EPS_OX)
    eps_r[(r > ri) & (r < ro)] = EPS_SI
    edge = ro
    for t, e in LAYERS:
        eps_r[(r > edge) & (r < edge + t)] = e
        edge += t
    eps = np.repeat(eps_r[:, None], nz, axis=1)
    metal = (r[:, None] > rg) & (z[None, :] < gate / 2)
    eps[metal] = 1e12    # puts the metal surface on the cell face
    idx = np.arange(nr * nz).reshape(nr, nz)
    face = (np.arange(1, nr) * h)[:, None]
    g_r = 2 * face / (1 / eps[:-1] + 1 / eps[1:])
    g_z = 2 * r[:, None] / (1 / eps[:, :-1] + 1 / eps[:, 1:])
    a = np.concatenate([idx[:-1].ravel(), idx[:, :-1].ravel()])
    b = np.concatenate([idx[1:].ravel(), idx[:, 1:].ravel()])
    g = np.concatenate([g_r.ravel(), g_z.ravel()])
    mat = coo_matrix((np.concatenate([g, g, -g, -g]),
                      (np.concatenate([a, b, a, b]),
                       np.concatenate([a, b, b, a]))),
                     shape=(nr * nz, nr * nz)).tocsr()
    lo, hi = shell if shell else (ri, ro)
    charge = np.where((r > lo) & (r < hi), -QE * n * r * h**2, 0.0)
    rhs = np.repeat(charge[:, None], nz, axis=1).ravel()
    free = np.flatnonzero(~metal.ravel())
    psi = np.zeros(nr * nz)
    psi[free] = spsolve(mat[free][:, free].tocsc(), rhs[free])
    mid = psi.reshape(nr, nz)[:, 0]

    def at_face(radius):
        i = int(round(radius / h))
        if i == 0:
            return mid[0]
        e1, e2 = eps_r[i - 1], eps_r[i]
        return (e1 * mid[i - 1] + e2 * mid[i]) / (e1 + e2)
    return -at_face(ro), at_face(ro) - at_face(ri), mid


def band_density(temp):
    m = DOS_MASS * const.m_e
    return 2 * (2 * np.pi * m * const.k * temp / const.h**2)**1.5 * 1e-27


def filled_film(ri, depth, temp=300.0, n=N, n_surf=N_SURF, ro=RO):
    """Radial Poisson equation with Fermi filling of one trap level and
    Boltzmann electrons. Returns film drop, trapped and mobile charge
    numbers (2 * integral of density * r dr), and E_F - E_t at r = Ro."""
    vt = const.k * temp / const.e
    margin = depth - vt * np.log(band_density(temp) / n_surf)
    start = max(ri, 1e-3)

    def rhs(r, y):
        phi = min(y[0], 0.0)     # the true solution never exceeds zero
        trapped = n / (1 + np.exp(-(margin + phi) / vt))
        mobile = n_surf * np.exp(phi / vt)
        return [y[1] / r, QE * (trapped + mobile) * r / EPS_SI,
                2 * trapped * r, 2 * mobile * r]

    def shoot(phi0):
        return solve_ivp(rhs, (start, ro), [phi0, 0, 0, 0],
                         rtol=1e-8, atol=1e-12).y[:, -1]
    low = -1.01 * film_drop(ro, ri, n + n_surf)
    phi0 = brentq(lambda p: shoot(p)[0], low, 0.0, xtol=1e-11)
    end = shoot(phi0)
    return -phi0, end[2], end[3], margin


# --- long gate: formula against the finite-volume solution ---
area = RO**2 - RI**2
v_main = v_trap(RO, RI)
scan = {ri: poisson_cell(RO, ri)[0] for ri in (0.0, 15.0, 20.0, 25.0)}
for ri, v in scan.items():
    assert abs(v / v_trap(RO, ri) - 1) < 1e-3
per_area = [v / (RO**2 - ri**2) for ri, v in scan.items()]
per_thickness = [v / (RO - ri) for ri, v in scan.items()]
assert max(per_area) / min(per_area) - 1 < 1e-3
assert max(per_thickness) / min(per_thickness) > 1.3

outer = {ro: poisson_cell(ro, ro - 10)[0] for ro in (20.0, 30.0, 40.0)}
for ro, v in outer.items():
    assert abs(v / v_trap(ro, ro - 10) - 1) < 1e-3
ratio_v = outer[40.0] / outer[30.0]
ratio_area = (40.0**2 - 30.0**2) / area
assert abs(ratio_v / ratio_area - 1) > 0.1

_, drop_num, psi_mid = poisson_cell(RO, RI)
drop = film_drop(RO, RI)
assert abs(drop_num - drop) < 1e-3
assert np.ptp(psi_mid[:int(RI / 0.5)]) < 1e-8
i_face = int(RO / 0.5) + 1
field_num = (psi_mid[i_face] - psi_mid[i_face - 1]) / 0.5
field_formula = QE * N * area / (2 * EPS_OX * (RO + 0.5))
assert abs(field_num / field_formula - 1) < 1e-3
field_ro = QE * N * area / (2 * EPS_OX * RO)

# same charge per length squeezed into the inner half of the film
n_inner = N * area / (25.0**2 - RI**2)
v_inner, drop_inner, _ = poisson_cell(RO, RI, shell=(RI, 25.0), n=n_inner)
assert abs(v_inner / v_main - 1) < 1e-3
assert drop_inner > 1.2 * drop

# planar limit
planar_stack = sum(t / e for t, e in LAYERS)
v_planar = QE * N * (RO - RI) * planar_stack
assert abs(v_trap(1e5, 1e5 - 10) / v_planar - 1) < 1e-3

# --- finite gates separated by gaps ---
v_gap, _, _ = poisson_cell(RO, RI, GATE, GAP)
v_gap_coarse, _, _ = poisson_cell(RO, RI, GATE, GAP, h=1.0)
v_gap_thin, _, _ = poisson_cell(RO, 25.0, GATE, GAP)
assert abs(v_gap_coarse / v_gap - 1) < 0.01
assert v_gap > v_main

# --- filling of the traps and mobile electrons ---
limit = filled_film(RI, 3.0, n_surf=1e-12)
assert abs(limit[0] / drop - 1) < 1e-4
fill = {ri: filled_film(ri, DEEP) for ri in (0.0, 15.0, 20.0, 25.0)}
frac = {ri: f[1] / (N * (RO**2 - ri**2)) for ri, f in fill.items()}
assert min(frac[15.0], frac[20.0], frac[25.0]) > 0.99
assert frac[0.0] < 0.95
hot = filled_film(RI, DEEP, temp=358.0)
frac_hot = hot[1] / (N * area)
assert frac_hot > 0.99
frac_shallow = filled_film(RI, SHALLOW)[1] / (N * area)
assert frac_shallow < 0.6
to_volt = 0.5 * QE * stack_sum(RO)
v_with = to_volt * (fill[RI][1] + fill[RI][2])
v_without = to_volt * filled_film(RI, DEEP, n=0.0)[2]
shift = v_with - v_without
assert abs(shift / v_main - 1) < 0.05

# --- further sizes ---
count = N * np.pi * area * GATE
vt300 = const.k * 300 / const.e
confine = [const.hbar**2 * np.pi**2 / (2 * m * const.m_e
           * ((RO - RI) * 1e-9)**2) / const.e * 1e3 for m in (0.92, 0.19)]
line_charge = const.e * N * np.pi * area * 1e9
cap = 2 * np.pi * const.epsilon_0 / stack_sum(RO)
assert abs(line_charge / cap / scan[RI] - 1) < 1e-3

print(f"Outer, inner channel radius: {RO:.0f}, {RI:.0f} nm")
print("Layer thicknesses:", ", ".join(f"{t:.0f}" for t, _ in LAYERS), "nm")
print("Layer relative permittivities:", ", ".join(f"{e}" for _, e in LAYERS))
print(f"Silicon relative permittivity: {EPS_SI}")
print(f"Gate radius: {RO + STACK:.0f} nm")
print(f"Trap density: {N * 1e21:.1e} cm^-3")
print(f"q/eps0: {QE:.4f} V nm")
print(f"Ro^2 - Ri^2: {area:.0f} nm^2")
r_in = RO
for t, e in LAYERS:
    print(f"ln({r_in + t:.0f}/{r_in:.0f})/{e}: {np.log((r_in + t) / r_in) / e:.5f}")
    r_in += t
print(f"Sum of log terms (eps0 * S): {stack_sum(RO):.5f}")
print(f"Trapped charge per length, magnitude: {line_charge:.3e} C/m")
print(f"Dielectric capacitance per length: {cap:.3e} F/m")
print(f"V_t formula: {v_main:.4f} V; finite volume: {scan[RI]:.4f} V")
print("Ri scan at Ro = 30 nm, all traps charged:")
for ri, v in scan.items():
    print(f" Ri {ri:.0f} nm: area term {RO**2 - ri**2:.0f} nm^2,"
          f" formula {v_trap(RO, ri):.4f} V, numeric {v:.4f} V")
print("Ro scan, film 10 nm thick, same layers:")
for ro, v in outer.items():
    print(f" Ro {ro:.0f} nm: area term {ro**2 - (ro - 10)**2:.0f} nm^2,"
          f" formula {v_trap(ro, ro - 10):.4f} V, numeric {v:.4f} V")
print(f"Ro 30 to 40 nm: area ratio {ratio_area:.3f}, V_t ratio {ratio_v:.3f}")
print(f"Planar estimate: {v_planar:.4f} V; V_t/planar {v_main / v_planar:.3f}")
print(f"Film drop formula: {drop:.4f} V; finite volume: {drop_num:.4f} V")
print(f"Charge in inner half: V_t {v_inner:.4f} V, drop {drop_inner:.4f} V")
print(f"Trap field in oxide at Ro: {field_ro * 10:.3f} MV/cm")
print(f"Gate length, gap: {GATE:.0f}, {GAP:.0f} nm")
print(f"V_t at mid-gate with gaps: {v_gap:.4f} V"
      f" ({100 * (v_gap / v_main - 1):+.1f} % against long gate)")
print(f"With gaps, V_t(Ri=25)/V_t(Ri=20): {v_gap_thin / v_gap:.4f};"
      f" area ratio {(RO**2 - 625) / area:.4f}")
print(f"Threshold surface electron density: {N_SURF * 1e21:.1e} cm^-3")
print(f"Band density of states, 300 K: {band_density(300) * 1e21:.2e} cm^-3")
print(f"Surface density / band density: {N_SURF / band_density(300):.4f}")
print(f"kT at 300 K: {vt300:.5f} eV")
print(f"Trap depths, deep and shallow: {DEEP}, {SHALLOW} eV")
print(f"Deep level, E_F - E_t at Ro: {fill[RI][3]:.3f} eV")
for ri, f in frac.items():
    print(f" Deep traps filled, Ri {ri:.0f} nm: {100 * f:.2f} %;"
          f" full-charge drop {film_drop(RO, ri):.3f} V")
print(f"Deep traps filled, Ri 20 nm, 358 K: {100 * frac_hot:.2f} %")
print(f"Shallow traps filled, Ri 20 nm, 300 K: {100 * frac_shallow:.1f} %")
print(f"Mobile / trapped charge at threshold: {fill[RI][2] / fill[RI][1]:.4f}")
print(f"Mobile-charge voltage without traps: {v_without:.4f} V")
print(f"Threshold shift, self-consistent: {shift:.4f} V"
      f" ({100 * (shift / v_main - 1):+.1f} % against V_t)")
print(f"Mean trap number under one gate: {count:.1f}")
print(f"Poisson spread of that number, and V_t spread if proportional to it: {100 / np.sqrt(count):.1f} %,"
      f" about {v_main / np.sqrt(count):.3f} V")
print(f"Flat-well confinement energy (no trap field), masses 0.92, 0.19: {confine[0]:.1f},"
      f" {confine[1]:.1f} meV")
print("ALL CHECKS PASSED")
```

It prints:

```
Outer, inner channel radius: 30, 20 nm
Layer thicknesses: 5, 6, 7 nm
Layer relative permittivities: 3.9, 7.5, 3.9
Silicon relative permittivity: 11.7
Gate radius: 48 nm
Trap density: 2.0e+18 cm^-3
q/eps0: 18.0951 V nm
Ro^2 - Ri^2: 500 nm^2
ln(35/30)/3.9: 0.03953
ln(41/35)/7.5: 0.02110
ln(48/41)/3.9: 0.04042
Sum of log terms (eps0 * S): 0.10104
Trapped charge per length, magnitude: 5.033e-10 C/m
Dielectric capacitance per length: 5.506e-10 F/m
V_t formula: 0.9142 V; finite volume: 0.9142 V
Ri scan at Ro = 30 nm, all traps charged:
 Ri 0 nm: area term 900 nm^2, formula 1.6455 V, numeric 1.6455 V
 Ri 15 nm: area term 675 nm^2, formula 1.2341 V, numeric 1.2342 V
 Ri 20 nm: area term 500 nm^2, formula 0.9142 V, numeric 0.9142 V
 Ri 25 nm: area term 275 nm^2, formula 0.5028 V, numeric 0.5028 V
Ro scan, film 10 nm thick, same layers:
 Ro 20 nm: area term 300 nm^2, formula 0.7497 V, numeric 0.7497 V
 Ro 30 nm: area term 500 nm^2, formula 0.9142 V, numeric 0.9142 V
 Ro 40 nm: area term 700 nm^2, formula 1.0117 V, numeric 1.0117 V
Ro 30 to 40 nm: area ratio 1.400, V_t ratio 1.107
Planar estimate: 1.4031 V; V_t/planar 0.652
Film drop formula: 0.1358 V; finite volume: 0.1358 V
Charge in inner half: V_t 0.9142 V, drop 0.2209 V
Trap field in oxide at Ro: 0.773 MV/cm
Gate length, gap: 30, 20 nm
V_t at mid-gate with gaps: 0.9688 V (+6.0 % against long gate)
With gaps, V_t(Ri=25)/V_t(Ri=20): 0.5495; area ratio 0.5500
Threshold surface electron density: 1.0e+17 cm^-3
Band density of states, 300 K: 2.82e+19 cm^-3
Surface density / band density: 0.0036
kT at 300 K: 0.02585 eV
Trap depths, deep and shallow: 0.55, 0.15 eV
Deep level, E_F - E_t at Ro: 0.404 eV
 Deep traps filled, Ri 0 nm: 84.53 %; full-charge drop 0.696 V
 Deep traps filled, Ri 15 nm: 99.84 %; full-charge drop 0.281 V
 Deep traps filled, Ri 20 nm: 100.00 %; full-charge drop 0.136 V
 Deep traps filled, Ri 25 nm: 100.00 %; full-charge drop 0.036 V
Deep traps filled, Ri 20 nm, 358 K: 99.98 %
Shallow traps filled, Ri 20 nm, 300 K: 31.9 %
Mobile / trapped charge at threshold: 0.0065
Mobile-charge voltage without traps: 0.0399 V
Threshold shift, self-consistent: 0.8802 V (-3.7 % against V_t)
Mean trap number under one gate: 94.2
Poisson spread of that number, and V_t spread if proportional to it: 10.3 %, about 0.094 V
Flat-well confinement energy (no trap field), masses 0.92, 0.19: 4.1, 19.8 meV
ALL CHECKS PASSED
```
